How silicon/silica equilibrium lowers the oxygen-vacancy energy in HfO₂

**Question**

I am working on an exercise about an HfO₂ gate film next to silicon and SiO₂. It asks me to start from the formation enthalpy of SiO₂, about −910 kJ/mol, and to show that equilibrium with silicon and silica lowers the formation energy of a neutral oxygen vacancy in the HfO₂ by about 4.7 eV relative to the O₂ reference. Thermal terms are to be neglected.

Converting the enthalpy gives me about 9.4 eV, twice the required number. I am also unsure of the sign: oxygen is more strongly bound in SiO₂ than in O₂, so why doesn't that make vacancies harder to form? And how can a property of SiO₂ change the energy of a defect that sits in HfO₂? Finally, would the 4.7 eV survive in a real anneal at, say, 1000 K?

**Answer**

The defect does not change. What changes is the place where the removed oxygen atom ends up. A vacancy formation energy compares two states with the same atoms, so it must include the energy of that atom in its new home. The missing factor of two and the sign both come out of writing down the two reactions.

**Definitions**

Let E(perf) be the energy of a piece of HfO₂ film without a vacancy, and E(vac) the energy of the same piece after one oxygen atom has been taken out, leaving a neutral defect. Let μ be the energy of one oxygen atom in the reservoir that receives it. Then

E_f = E(vac) − E(perf) + μ.

The sign of μ is positive because the atom still exists after the removal, and its energy belongs to the final state. A reservoir that binds oxygen more strongly has a lower μ and so gives a lower E_f. That settles the question of sign: strong binding in the host makes a vacancy expensive, while strong binding in the reservoir makes it cheap.

Energies of bulk phases, such as E(SiO₂), are per formula unit. For now they are static energies, without nuclear motion. The site of the vacancy and the structure of the film are held fixed when the two reservoirs are compared.

**The two reactions**

With O₂ as the reservoir, the removed atom becomes half a molecule:

O(film) → vacancy + ½ O₂,

E_f(O₂) = E(vac) − E(perf) + ½ E(O₂).

With silicon as the receiver, the atom oxidises half a silicon atom:

O(film) + ½ Si → vacancy + ½ SiO₂,

E_f(Si/SiO₂) = E(vac) − E(perf) + ½ [E(SiO₂) − E(Si)].

The coefficient ½ appears because one SiO₂ unit holds two oxygen atoms and we have one to place. The silicon energy enters with a minus sign because half a silicon atom is used up.

Subtract the first energy from the second. The film terms E(vac) − E(perf) are the same in both and cancel:

E_f(Si/SiO₂) − E_f(O₂) = ½ [E(SiO₂) − E(Si) − E(O₂)].

The bracket is the energy of the reaction Si + O₂ → SiO₂. With thermal terms neglected, this is the formation enthalpy H of SiO₂, which is negative. Therefore

E_f(Si/SiO₂) = E_f(O₂) + H/2.

**Why equilibrium gives the same μ**

The second reaction assumed that the oxygen goes into new SiO₂. Equilibrium between the phases leads to the same place. Suppose that a small number dn of SiO₂ units forms from silicon and from oxygen held at energy μ per atom. The total energy changes by

dE = [E(SiO₂) − E(Si) − 2μ] dn.

If the bracket were negative, silicon would go on oxidising until none was left. If it were positive, SiO₂ would decompose until none was left. Both phases can persist side by side if the bracket vanishes, so

μ = ½ [E(SiO₂) − E(Si)].

This is the value used above. It does not depend on how much silicon or SiO₂ there is, as long as both remain and each is a pure phase. If all the silicon were oxidised, this condition would be lost and μ could rise towards its O₂ value.

The argument can be tested without putting the equilibrium condition in by hand. Take a fixed stock of 20 Si, 12 O and 3 Hf atoms, and let a numerical minimisation choose the cheapest mixture of Si, O₂, Hf, SiO₂ and HfO₂. Among these five phases (silicides and silicates are left out; see below) the cheapest mixture is 3 HfO₂, 3 SiO₂ and 17 Si. One more oxygen atom, the one taken from the film, turns this into 3 HfO₂, 3.5 SiO₂ and 16.5 Si; the halves mean only that the bulk amounts are treated as continuous. With a vacancy energy of 6.4 eV against O₂, the cost found this way is 1.684 eV, in agreement with the formula. If the stock holds 80 oxygen atoms instead, all the silicon is already oxidised, the extra atom goes into O₂, and the cost returns to 6.4 eV.

**The number**

To convert from kJ/mol to eV per formula unit, divide by Avogadro's number and by the energy of 1 eV in joules. The rough input of −910 kJ/mol gives

H = −9.431 eV per SiO₂.

This is the number you found. It belongs to two oxygen atoms. For the one atom removed from the film,

H/2 = −9.431 eV / 2 = −4.716 eV,

so the vacancy formation energy is lowered by about 4.7 eV, or 455 kJ per mole of vacancies. The further digits are kept to make the arithmetic traceable; the input does not justify them.

The energy of hafnium does not appear in the difference. For a charged vacancy the shift would be the same only if the electrons were exchanged at the same energy in both cases. The same shift would apply to a vacancy in another oxide that exchanged oxygen with the same two reservoirs. What does depend on the film is E_f(O₂), and hence the energy that remains. For a rough calculated value of 6.4 eV in HfO₂,

E_f(Si/SiO₂) = 6.4 eV − 4.716 eV = 1.684 eV.

The energy is still positive. Silicon makes vacancies much cheaper, but in this estimate it does not make the film lose oxygen without limit.

**A point about the O₂ energy**

If the energies of Si, SiO₂ and the film are all calculated in the same way, E_f(Si/SiO₂) contains no O₂ energy at all, as its definition shows. An error in the calculated energy of the molecule then has no effect on it.

The cancellation is lost if a calculated E_f(O₂) is combined with a measured H. Let the calculated O₂ energy be wrong by δ. Then E_f(O₂) is wrong by δ/2, and the measured H has no matching error to remove it. The 1.684 eV above is open to this objection, because the 6.4 eV and the enthalpy come from different kinds of source. The error need not be small: the common PBE functional overbinds O₂ by about 1.0 eV, so δ/2 can be about 0.5 eV, which is a factor of several hundred in a vacancy density at 1000 K. The shift H/2 itself is not affected.

**Does the HfO₂ survive?**

The derivation takes for granted that there is still an HfO₂ film to hold the vacancy. Silicon could in principle take all its oxygen:

HfO₂ + Si → Hf + SiO₂.

Write H(Hf) for the formation enthalpy of HfO₂. Adding and subtracting the energy of one O₂ molecule gives the reaction energy

ΔE = H − H(Hf).

The film resists this reaction if ΔE > 0. Since both oxides contain two oxygen atoms per formula unit, this means that HfO₂ must bind oxygen more strongly per atom than SiO₂ does. The rough value H(Hf) = −1100 kJ/mol corresponds to −5.700 eV per oxygen atom, against −4.716 eV for SiO₂. The margin is 0.985 eV per oxygen atom, so ΔE is about 2.0 eV per formula unit.

The same enthalpy gives a second limiting case. If the film were in equilibrium with hafnium metal, the steps above would apply with Hf in place of Si, and the vacancy energy would be

6.4 eV − 5.700 eV = 0.7 eV.

This limit is rough. An enthalpy of −1145 kJ/mol for HfO₂ would give about 0.5 eV, and the estimate treats the metal as pure, although real hafnium dissolves oxygen.

If only Hf, O₂ and HfO₂ are considered, the O₂ reference is the oxygen-rich end of the range, hafnium metal is the oxygen-poor end, and the silicon/silica value lies between them, nearer to the metal. In contact with silicon the oxygen-poor end lies higher, because hafnium can form a silicide.

Hafnium metal is not the only possible product. The film could also be consumed by forming a silicide:

HfO₂ + 3 Si → HfSi₂ + SiO₂.

This reaction is downhill if the formation enthalpy of HfSi₂ is below H(Hf) − H, which is −190 kJ/mol with the inputs above and −235 kJ/mol with −1145 kJ/mol for HfO₂. Reported values for HfSi₂, roughly −160 to −230 kJ/mol, fall on both sides of the first threshold and come close to the second, so the margin may be small and its sign is not settled by these inputs. HfO₂ and SiO₂ can also combine to the silicate HfSiO₄, which is lower than the two oxides by about 20 kJ/mol; the stack is then metastable, and silicon, HfO₂ and HfSiO₄ together would fix a μ about 0.1 eV lower than silicon and silica. The estimates here assume that neither reaction takes place. Take the silicide reaction. If it took place, μ would still be fixed by Si and SiO₂ as long as both were present, but the film that hosts the vacancy would disappear.

**From energy to number of vacancies**

Let N be the number of oxygen sites and n the number of vacancies. Assume that the vacancies are independent and that all sites are equivalent. There are N!/[n!(N − n)!] arrangements, so the free energy is

F(n) = n E_f − kT ln{N!/[n!(N − n)!]}.

For large numbers, Stirling's formula gives d(ln n!)/dn ≈ ln n. The derivative of the logarithm of the number of arrangements is therefore −ln n + ln(N − n), and the minimum of F satisfies

0 = E_f + kT ln[n/(N − n)].

With the site fraction x = n/N, this becomes

x/(1 − x) = exp(−E_f/kT).

At 1000 K, kT = 0.08617 eV. Since x is small, the denominator on the left is practically 1, and

x = exp(−1.684/0.08617) = 3.25 × 10⁻⁹.

With roughly 5.5 × 10²² oxygen sites per cm³, the vacancy density is 1.8 × 10¹⁴ cm⁻³. A film 3 nm thick, which is 3 × 10⁻⁷ cm, then holds 5.4 × 10⁷ vacancies per cm², or one in about 2 μm² of film.

This number is far less certain than the shift. At 1000 K, an error of 0.1 eV in E_f changes the density by a factor of 3.2, and an error of a few tenths of an eV in the assumed 6.4 eV would change it by an order of magnitude or more.

**What the thermal terms do**

At finite temperature each energy is replaced by a free energy. Let g(X) be the free energy of phase X minus its static energy. It comes from the motion of the nuclei, including zero-point motion, and for O₂ also from the threefold degeneracy of the electron spin. Let H₀ be the static reaction energy E(SiO₂) − E(Si) − E(O₂). The answer now depends on what "the O₂ reference" means.

If it means O₂ gas at the same temperature and at 1 bar, the shift is

Δ(gas) = ½ [H₀ + g(SiO₂) − g(Si) − g(O₂)].

If it means the static energy of the molecule, as in a calculation that includes no temperature, the shift is

Δ(static) = ½ [H₀ + g(SiO₂) − g(Si)].

To size these terms I used an ideal gas for O₂ and harmonic vibrations for the solids, with rough frequencies. A mode with quantum ε contributes

g = ε/2 + kT ln[1 − exp(−ε/kT)].

A measured enthalpy already contains zero-point and thermal energy at room temperature. Taking these out changes H/2 = −4.716 eV into H₀/2 = −4.780 eV. At 1000 K the solids contribute ½ [g(SiO₂) − g(Si)] = −0.016 eV, whereas the gas has ½ g(O₂) = −1.049 eV. Hence

Δ(static) = −4.780 − 0.016 = −4.796 eV,

Δ(gas) = −4.796 + 1.049 = −3.747 eV.

The second line has a plus sign because g(O₂) is subtracted and is itself negative. Entropy lowers the free energy of the gas and so brings the O₂ reference closer to the silicon/silica value.

At 300 K the two shifts are −4.65 eV and −4.43 eV. Tabulated heat capacities in place of the model frequencies leave these within 0.01 eV but move the 1000 K values by about 0.03 eV, to −4.83 eV and −3.78 eV. The 4.7 eV is therefore good to about 0.1 eV at both temperatures if the reference is the static molecule. If the reference is hot gas at 1 bar, it is too large by about 1 eV at 1000 K.

This matters when you compare densities. For the same film at 1000 K, using 4.716 eV in the exponential would say that silicon/silica gives about 6 × 10²³ times more vacancies than O₂ at 1 bar. With 3.747 eV the factor is about 8 × 10¹⁸ (about 1 × 10¹⁹ with 3.78 eV). It is still enormous, but smaller by nearly five orders of magnitude.

The density under silicon/silica is much less sensitive, because the oxygen moves from one solid to another and no gas is involved. One more term is needed there. Removing an oxygen atom also removes three vibrations from the film. If each has a wavenumber of about 400 cm⁻¹ and the other modes do not change, this adds +0.139 eV at 1000 K. The vacancy free energy is then

6.4 − 4.796 + 0.139 = 1.743 eV,

in place of 1.684 eV. In this model the density falls from 1.8 × 10¹⁴ to 9.0 × 10¹³ cm⁻³, a factor of two. The rough frequencies leave an uncertainty of about 0.1 eV: a film mode between 300 and 600 cm⁻¹ gives a term between +0.22 and +0.03 eV, and the density then changes by a factor between 0.2 and 1.8. Not even the direction of the change is fixed; only its modest size should be trusted.

**The equivalent oxygen pressure**

The low μ can also be expressed as the O₂ pressure p at which the gas would be in equilibrium with silicon and SiO₂. The free energy of an ideal gas changes by kT ln(p/p₀) per molecule when its pressure goes from p₀ = 1 bar to p. Per oxygen atom this is half as much, and it must equal the shift relative to gas at 1 bar:

½ kT ln(p/p₀) = Δ(gas),

p = p₀ exp[2Δ(gas)/kT].

At 1000 K this gives 1.3 × 10⁻³⁵ Torr in the model, and about 6 × 10⁻³⁶ Torr with Δ(gas) = −3.78 eV from tabulated data, so only the order of magnitude is meaningful. No chamber is pumped to such a pressure, and the number should be read as a label for μ. It shows that any practical oxygen pressure above the stack is oxidising with respect to silicon. At very low oxygen pressure, however, the product at 1000 K can be SiO vapour instead of solid SiO₂, and an exposed oxide layer can be lost. The estimates here assume that this does not happen. If oxygen can enter from the gas, the film lies between two reservoirs with very different μ. It is then not in equilibrium as a whole, and the silicon/silica value can apply at most near the silicon side.

**Is there time to reach equilibrium?**

A vacancy that makes random hops of length a at a total rate Γ has the diffusion coefficient D = Γa²/6. Its root-mean-square displacement across the film reaches the thickness L after

t = L²/(2D) = 3L²/(Γa²).

I take Γ = ν exp(−E_m/kT) with round values: an attempt rate ν = 10¹³ s⁻¹, a barrier E_m = 2 eV, and a = 0.27 nm. For L = 3 nm the time is 0.4 s at 1000 K and 1.5 × 10²³ s at 300 K. With this barrier, the film can adjust during an anneal of some seconds, but it cannot follow the equilibrium down to room temperature. The vacancies present would be left over from a higher temperature. The conclusion rests on the barrier: 2.4 eV would need about 45 s at 1000 K, while 0.7 eV, a value of the size calculated for the doubly charged vacancy, would need only about 20 s at 300 K. The estimate covers motion inside the HfO₂ alone. Oxygen must also cross the SiO₂ layer to reach the silicon, and that step could be slower.

**Beside a real gate stack**

HfO₂ gate films a few nanometres thick, on a thin SiO₂ layer over silicon, are a real case, and a temperature of 1000 K is within the range of process anneals. The enthalpies used here are rough but typical, and 6.4 eV is a rough value for a calculated neutral vacancy; it varies with the site and the method. The hop barrier and the charging energy below are round choices.

One assumption that can fail in a device is that the vacancy stays neutral. Suppose that moving its two electrons to lower states gains 0.5 eV each, with the relaxation of the surrounding atoms included. The formation energy then drops by a further 1.0 eV, from about 1.7 to 0.7 eV. At 1000 K that would multiply the density by about 10⁵, with the 0.5 eV held fixed. It would not stay fixed at high density, because the charged vacancies change the potential in the film. A metal gate that takes up oxygen would be another reservoir, and strain or a site close to the interface would change E(vac) − E(perf). The densities above are therefore results of a neutral, dilute, bulk-like model and not predictions for a particular device.

For the exercise itself, the argument you need is short: one removed oxygen atom forms half an SiO₂ unit instead of half an O₂ molecule, and the difference is half the formation enthalpy, −4.7 eV. The values behind the estimates are listed in the numerical output below.

Values computed for the example and the checks

```
INPUTS (rough or chosen)
SiO2 formation enthalpy: -910 kJ/mol
HfO2 formation enthalpy: -1100 kJ/mol
Vacancy energy, O2 reference: 6.4 eV
Oxygen site density: 5.5e+22 cm^-3
Film thickness: 3.0 nm
Anneal temperature: 1000 K
Silica model modes: [200, 200, 200, 450, 450, 800, 1100, 1100, 1100] cm^-1
Silicon Debye temperature: 640 K
Film oxygen mode: 400 cm^-1
O2 vibration: 1600 cm^-1
O2 bond length: 0.12 nm
Hop barrier: 2.0 eV
Hop attempt rate: 1.0e+13 s^-1
Hop length: 0.27 nm
Energy drop per electron: 0.5 eV
MAIN RESULT
SiO2 enthalpy per formula: -9.431 eV
Shift of vacancy energy: -4.716 eV
Vacancy energy with Si/SiO2: 1.684 eV
Phase-selection vacancy energy: 1.684 eV
HfO2 enthalpy per oxygen: -5.700 eV
Margin against Hf metal: 0.985 eV per O
VACANCY DENSITY AT ANNEAL
Thermal energy kT: 0.08617 eV
Site fraction, no thermal terms: 3.25e-09
Density, no thermal terms: 1.79e+14 cm^-3
Sheet density: 5.36e+07 cm^-2
Density factor per 0.1 eV: 3.19
NEGLECTED EFFECTS
Static half formation energy: -4.780 eV
Shift from 1 bar O2 at 300 K: -4.425 eV
Shift from static O2 at 300 K: -4.650 eV
Equilibrium O2 pressure at 300 K: 1.5e-146 Torr
Film crossing time at 300 K: 1.5e+23 s
Shift from 1 bar O2 at 1000 K: -3.747 eV
Shift from static O2 at 1000 K: -4.796 eV
Equilibrium O2 pressure at 1000 K: 1.3e-35 Torr
Film crossing time at 1000 K: 4.4e-01 s
Half O2 thermal term at anneal: -1.049 eV
Half SiO2-minus-Si thermal term: -0.016 eV
Lost film vibrations at anneal: +0.139 eV
Vacancy free energy at anneal: 1.743 eV
Density with thermal terms: 9.01e+13 cm^-3
Energy gain from charging: 1.0 eV
```
